**Linked and unlinked EPV terms in fourth order**

The program tests \(E_4=-K^2W^2/(8\varepsilon^3)+K^4/(8\varepsilon^3)\) for minimal-basis H\(_2\), where the second term is the sum of linked exclusion-principle-violating (EPV) terms. Here \(\varepsilon\) is the orbital gap, \(K=(12|12)\), and \(W=J_{11}+J_{22}-4J_{12}+2K\). It enumerates all Wick pairings with unrestricted labels and compares them with Fock-space matrices in which the exclusion principle is built in. It asserts that linked and unlinked EPV sums are opposite, that the full unlinked sum equals \(E_2S\), with \(S\) the squared norm of the first-order state, and that \(E_4\) agrees with the fourth Taylor coefficient of the full-CI eigenvalue. Further assertions cover one to three non-interacting molecules and a random model of four electrons in eight spin orbitals. In the STO-3G basis the linked EPV sum is +0.069 millihartree at 1.4 bohr and +1.657 millihartree at 2.8 bohr, against complete \(E_4\) values of −1.716 and −11.727 millihartree. The output also shows that omitting this term brings the sum through fourth order closer to full CI at both distances, although it makes \(E_4\) wrong.

The molecular numbers use the small basis STO-3G, so they illustrate the point and are not converged values.

## Numerical verification

```python
"""
Exclusion-principle-violating (EPV) terms in fourth-order perturbation theory.

Result under test, for H2 in a minimal basis with H0 = Fock operator:
    E4 = -K^2 W^2/(8 eps^3) + K^4/(8 eps^3),
where the second term is the sum of LINKED EPV quadruple-excitation terms.
    eps = orbital energy gap, K = (12|12), W = J11 + J22 - 4 J12 + 2 K
    E2, E3, E4 = perturbation energies, S = squared norm of first-order state
The unrestricted unlinked sum equals E2*S and cancels the renormalization
term -E2*S; linked and unlinked EPV terms add to zero.

One side of the tests uses Fock-space matrices (exclusion principle built in),
the other enumerates all Wick pairings with unrestricted labels.
Spin orbital index: 4*molecule + 2*orbital + spin.
"""
from collections import Counter, defaultdict
from itertools import combinations, permutations, product

import numpy as np
import scipy.sparse as sp
from scipy.constants import physical_constants
from pyscf import gto, scf

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def permutation_sign(perm):
    inversions = sum(perm[i] > perm[j] for i, j in combinations(range(len(perm)), 2))
    return -1 if inversions % 2 else 1


PERMS = [(perm, permutation_sign(perm)) for perm in permutations(range(4))]


def annihilators(n_modes):
    """Jordan-Wigner matrices of the annihilation operators."""
    lower = sp.csr_matrix(np.array([[0.0, 1.0], [0.0, 0.0]]))
    parity = sp.csr_matrix(np.diag([1.0, -1.0]))
    unit = sp.identity(2, format="csr")
    result = []
    for mode in range(n_modes):
        op = sp.identity(1, format="csr")
        for k in range(n_modes):
            factor = parity if k < mode else lower if k == mode else unit
            op = sp.kron(op, factor, format="csr")
        result.append(op)
    return result


def h2_integrals(distance):
    """Orbital energies, one- and two-electron integrals (chemists' order)."""
    mol = gto.M(atom=f"H 0 0 0; H 0 0 {distance}", unit="Bohr",
                basis="sto-3g", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-13
    mf.kernel()
    assert mf.converged
    c = mf.mo_coeff
    h = c.T @ mf.get_hcore() @ c
    eri = np.einsum("pqrs,pi,qj,rk,sl->ijkl", mol.intor("int2e"), c, c, c, c,
                    optimize=True)
    return mf.mo_energy, h, eri


def plain_integral(eri, p, q, r, s):
    """<pq|rs> over spin orbitals; zero between different molecules."""
    if len({p // 4, q // 4, r // 4, s // 4}) > 1:
        return 0.0
    if p % 2 != r % 2 or q % 2 != s % 2:
        return 0.0
    return eri[p % 4 // 2, r % 4 // 2, q % 4 // 2, s % 4 // 2]


def fock_space_series(energies, h, eri, n_mol):
    """Rayleigh-Schroedinger series from matrices, resolved by excitation level."""
    n_modes = 4 * n_mol
    an = annihilators(n_modes)
    cr = [op.T.tocsr() for op in an]
    dim = 2 ** n_modes
    ham = sp.csr_matrix((dim, dim))
    for m in range(n_mol):
        for p, q, s in product(range(2), repeat=3):
            if abs(h[p, q]) > 1e-12:
                ham = ham + h[p, q] * cr[4*m + 2*p + s] @ an[4*m + 2*q + s]
        block = range(4 * m, 4 * m + 4)
        for p, q, r, s in product(block, repeat=4):
            value = plain_integral(eri, p, q, r, s)
            if p != q and r != s and abs(value) > 1e-12:
                ham = ham + 0.5 * value * (cr[p] @ cr[q] @ an[s] @ an[r])
    occ = np.array([(cr[p] @ an[p]).diagonal() for p in range(n_modes)])
    e_spin = np.array([energies[p % 4 // 2] for p in range(n_modes)])
    virtual = np.array([p % 4 // 2 == 1 for p in range(n_modes)])
    h0 = e_spin @ occ
    level = np.rint(occ[virtual].sum(axis=0)).astype(int)
    sector = np.rint(occ.sum(axis=0)).astype(int) == 2 * n_mol
    ref = int(np.flatnonzero(sector & (level == 0))[0])
    excited = sector.copy()
    excited[ref] = False
    resolvent = np.zeros(dim)
    resolvent[excited] = 1.0 / (h0[ref] - h0[excited])
    e1 = ham[ref, ref] - h0[ref]

    def apply_w(x):
        return ham @ x - h0 * x - e1 * x

    start = np.zeros(dim)
    start[ref] = 1.0
    w0 = apply_w(start)
    c1 = resolvent * w0
    y = apply_w(c1)
    parts = resolvent * y ** 2
    out = {"E2": w0 @ c1, "E3": c1 @ y, "S": c1 @ c1}
    for k, name in enumerate(("single", "double", "triple", "quadruple"), start=1):
        out[name] = parts[level == k].sum()
    out["E4"] = parts.sum() - out["E2"] * out["S"]
    if n_mol == 1:
        x, total = c1.copy(), 0.0
        for _ in range(300):
            total += w0 @ x
            x = resolvent * apply_w(x)
        out["no_renormalization"] = total
        idx = np.flatnonzero(sector)
        dense = ham[idx][:, idx].toarray()
        zero = np.diag(h0[idx])
        place = int(np.flatnonzero(idx == ref)[0])
        out["Ec"] = np.linalg.eigvalsh(dense)[0] - ham[ref, ref]
        # the lowest state must be the one grown from the reference
        vec = np.linalg.eigh(dense)[1][:, 0]
        out["ref_weight"] = vec[place] ** 2
        n_points, radius, coeff = 32, 0.4, 0.0
        for k in range(n_points):
            lam = radius * np.exp(2j * np.pi * k / n_points)
            vals, vecs = np.linalg.eig(zero + lam * (dense - zero))
            coeff += vals[np.argmax(abs(vecs[place]))] / lam ** 4 / n_points
        out["taylor4"] = coeff.real
    return out


def double_vertices(eri, n_mol):
    """Nonzero antisymmetrized <ab||ij> with i<j and a<b."""
    holes = [p for p in range(4 * n_mol) if p % 4 < 2]
    parts = [p for p in range(4 * n_mol) if p % 4 >= 2]
    result = {}
    for (i, j), (a, b) in product(combinations(holes, 2), combinations(parts, 2)):
        value = plain_integral(eri, a, b, i, j) - plain_integral(eri, a, b, j, i)
        if abs(value) > 1e-12:
            result[(i, j, a, b)] = value
    return result


def pairing_sums(vertices, e):
    """All Wick pairings through quadruple states, labels unrestricted.

    Keys of the sums: (linked or unlinked, EPV or allowed).
    """
    sums, counts = defaultdict(float), Counter()

    def gap(key):
        return e[key[0]] + e[key[1]] - e[key[2]] - e[key[3]]

    for (k1, v1), (k2, v2) in product(vertices.items(), repeat=2):
        hole, part = k1[:2] + k2[:2], k1[2:] + k2[2:]
        epv = len(set(hole)) < 4 or len(set(part)) < 4
        hole_ways = [(p, s) for p, s in PERMS
                     if hole[p[0]] < hole[p[1]] and hole[p[2]] < hole[p[3]]]
        part_ways = [(p, s) for p, s in PERMS
                     if part[p[0]] < part[p[1]] and part[p[2]] < part[p[3]]]
        for (p, sign_p), (q, sign_q) in product(hole_ways, part_ways):
            k3 = (hole[p[0]], hole[p[1]], part[q[0]], part[q[1]])
            k4 = (hole[p[2]], hole[p[3]], part[q[2]], part[q[3]])
            if k3 not in vertices or k4 not in vertices:
                continue
            first = set(p[:2])
            unlinked = first == set(q[:2]) and first in ({0, 1}, {2, 3})
            kind = "unlinked" if unlinked else "linked"
            sign = sign_p * sign_q
            term = sign * v1 * v2 * vertices[k3] * vertices[k4]
            term /= gap(k1) * (gap(k1) + gap(k2)) * gap(k4)
            sums[kind, "EPV" if epv else "allowed"] += term
            counts[kind, sign] += 1
    return sums, counts


def close(x, y, tol=1e-10):
    return abs(x - y) < tol


def show(label, value, unit="mEh", digits=5):
    print(f"{label}: {value:.{digits}f} {unit}")


for distance in (1.4, 2.8):
    energies, h, eri = h2_integrals(distance)
    eps = energies[1] - energies[0]
    j11, j22, j12 = eri[0, 0, 0, 0], eri[1, 1, 1, 1], eri[0, 0, 1, 1]
    k12 = eri[0, 1, 0, 1]
    w = j11 + j22 - 4 * j12 + 2 * k12
    series = fock_space_series(energies, h, eri, 1)
    e_spin = [energies[p % 4 // 2] for p in range(12)]
    sums, counts = pairing_sums(double_vertices(eri, 1), e_spin)
    linked, unlinked = sums["linked", "EPV"], sums["unlinked", "EPV"]
    e4_double = -k12**2 * w**2 / (8 * eps**3)
    e4_epv = k12**4 / (8 * eps**3)

    # second order with plain vertices: direct and exchange EPV parts
    second = defaultdict(float)
    for i, j, a, b in product((0, 1), (0, 1), (2, 3), (2, 3)):
        g = plain_integral(eri, i, j, a, b)
        gx = plain_integral(eri, i, j, b, a)
        label = "EPV" if i == j or a == b else "allowed"
        second["direct", label] += 0.5 * g * g / (-2 * eps)
        second["exchange", label] -= 0.5 * g * gx / (-2 * eps)
    assert close(sum(second.values()), series["E2"])
    assert close(second["direct", "EPV"] + second["exchange", "EPV"], 0)
    assert close(second["exchange", "allowed"], 0)
    assert close(second["exchange", "EPV"], k12**2 / (2 * eps))

    # closed formulas against the matrix series
    assert close(series["E2"], -k12**2 / (2 * eps))
    assert close(series["E3"], k12**2 * w / (4 * eps**2))
    assert close(series["S"], k12**2 / (4 * eps**2))
    assert close(series["double"], e4_double)
    assert all(close(series[x], 0) for x in ("single", "triple", "quadruple"))
    assert close(series["E4"], series["taylor4"])
    # the enumerated EPV terms
    assert close(linked, e4_epv) and close(linked + unlinked, 0)
    assert close(unlinked, series["E2"] * series["S"])
    assert close(series["double"] + linked, series["taylor4"])
    assert abs(series["double"] - series["taylor4"]) > 1e-5
    assert counts == Counter({("unlinked", 1): 2, ("linked", 1): 6, ("linked", -1): 8})
    # all orders, with and without the quadratic EPV term
    roots = np.roots([-k12, 2 * eps + w, k12])
    t = roots[np.argmin(abs(roots))]
    no_epv = -k12**2 / (2 * eps + w)
    assert series["ref_weight"] > 0.5
    assert close(k12 * t, series["Ec"])
    assert close(no_epv, series["no_renormalization"])
    assert no_epv < series["Ec"]

    print(f"H2, STO-3G, distance {distance} bohr")
    if distance == 1.4:
        for name, value in (("eps1", energies[0]), ("eps2", energies[1]),
                            ("J11", j11), ("J22", j22), ("J12", j12)):
            show(name, value, "Eh", 6)
        show("E2 direct, EPV part", 1e3 * second["direct", "EPV"])
        show("E2 direct, allowed part", 1e3 * second["direct", "allowed"])
        show("E2 exchange, all EPV", 1e3 * second["exchange", "EPV"])
        print("unlinked pairings (+):", counts["unlinked", 1])
        print("linked pairings (+), (-):", counts["linked", 1], counts["linked", -1])
    show("eps", eps, "Eh", 6)
    show("K", k12, "Eh", 6)
    show("W", w, "Eh", 6)
    show("S", series["S"], "(no unit)", 6)
    show("E2", 1e3 * series["E2"])
    show("E3", 1e3 * series["E3"])
    show("E4 doubles part", 1e3 * series["double"])
    show("unlinked EPV sum", 1e3 * unlinked)
    show("linked EPV sum", 1e3 * linked)
    show("E4 complete", 1e3 * series["E4"])
    show("E4 from Taylor coefficient", 1e3 * series["taylor4"])
    show("linked EPV / E4 complete", 100 * linked / series["E4"], "%", 2)
    partial = series["E2"] + series["E3"] + series["E4"]
    show("E2+E3+E4", 1e3 * partial)
    show("E2+E3+E4 without linked EPV", 1e3 * (partial - linked))
    show("full-CI correlation energy", 1e3 * series["Ec"])
    show("all orders without EPV term", 1e3 * no_epv)

    if distance == 1.4:
        show("linked EPV sum, converted", 1e3 * linked * HARTREE_EV, "meV", 4)
        print("N molecules: true quadruples, -E2*S, linked EPV, E4 (mEh)")
        for n in (1, 2, 3):
            many = fock_space_series(energies, h, eri, n)
            many_sums, _ = pairing_sums(double_vertices(eri, n), e_spin)
            renorm = -many["E2"] * many["S"]
            assert close(many["quadruple"], -n * (n - 1) * e4_epv)
            assert close(renorm, n**2 * e4_epv)
            assert close(many["E4"], n * series["E4"])
            assert close(many_sums["linked", "EPV"], n * e4_epv)
            assert close(many_sums["linked", "allowed"], 0)
            assert close(many_sums["unlinked", "allowed"], many["quadruple"])
            assert close(many["quadruple"] + renorm, many_sums["linked", "EPV"])
            row = (many["quadruple"], renorm, many_sums["linked", "EPV"], many["E4"])
            print(f"N={n}: " + "  ".join(f"{1e3 * x:.5f}" for x in row))

# Random model: four electrons, eight spin orbitals, generic double vertices.
rng = np.random.default_rng(7)
e_model = np.concatenate([-rng.uniform(0.5, 1.5, 4), rng.uniform(0.5, 1.5, 4)])
model = {ij + ab: rng.normal(scale=0.3)
         for ij in combinations(range(4), 2) for ab in combinations(range(4, 8), 2)}
model_sums, _ = pairing_sums(model, e_model)
an = annihilators(8)
cr = [op.T.tocsr() for op in an]
raise_op = sp.csr_matrix((256, 256))
for (i, j, a, b), value in model.items():
    raise_op = raise_op + value * (cr[a] @ cr[b] @ an[j] @ an[i])
occ = np.array([(cr[p] @ an[p]).diagonal() for p in range(8)])
ref = int(np.flatnonzero((occ[:4].sum(axis=0) == 4) & (occ[4:].sum(axis=0) == 0))[0])
excitation = e_model @ occ - e_model @ occ[:, ref]
allowed = (occ.sum(axis=0) == 4) & (np.arange(256) != ref)
resolvent = np.zeros(256)
resolvent[allowed] = -1.0 / excitation[allowed]
start = np.zeros(256)
start[ref] = 1.0
x1 = raise_op @ start
c1 = resolvent * x1
x2 = raise_op @ c1
true_quadruple = x2 @ (resolvent * x2)
e2_s = (x1 @ c1) * (c1 @ c1)
all_unlinked = model_sums["unlinked", "EPV"] + model_sums["unlinked", "allowed"]
all_linked = model_sums["linked", "EPV"] + model_sums["linked", "allowed"]
assert close(all_linked + all_unlinked, true_quadruple)
assert close(all_unlinked, e2_s)
assert close(model_sums["linked", "EPV"] + model_sums["unlinked", "EPV"], 0)
assert abs(model_sums["unlinked", "allowed"] - e2_s) > 1e-5
assert abs(model_sums["linked", "allowed"]) > 1e-8
assert close(true_quadruple - e2_s, all_linked)
print("Random four-electron model (model energy unit)")
for kind, status in product(("unlinked", "linked"), ("allowed", "EPV")):
    show(f"{kind}, {status}", model_sums[kind, status], "unit", 6)
show("E2*S", e2_s, "unit", 6)
show("true quadruple sum", true_quadruple, "unit", 6)
print("done: every assertion held")
```

Output:

```
H2, STO-3G, distance 1.4 bohr
eps1: -0.578203 Eh
eps2: 0.670268 Eh
J11: 0.674594 Eh
J22: 0.697495 Eh
J12: 0.663564 Eh
E2 direct, EPV part: -13.15787 mEh
E2 direct, allowed part: -13.15787 mEh
E2 exchange, all EPV: 13.15787 mEh
unlinked pairings (+): 2
linked pairings (+), (-): 6 8
eps: 1.248471 Eh
K: 0.181258 Eh
W: -0.919651 Eh
S: 0.005270 (no unit)
E2: -13.15787 mEh
E3: -4.84619 mEh
E4 doubles part: -1.78490 mEh
unlinked EPV sum: -0.06934 mEh
linked EPV sum: 0.06934 mEh
E4 complete: -1.71557 mEh
E4 from Taylor coefficient: -1.71557 mEh
linked EPV / E4 complete: -4.04 %
E2+E3+E4: -19.71962 mEh
E2+E3+E4 without linked EPV: -19.78896 mEh
full-CI correlation energy: -20.56162 mEh
all orders without EPV term: -20.82966 mEh
linked EPV sum, converted: 1.8867 meV
N molecules: true quadruples, -E2*S, linked EPV, E4 (mEh)
N=1: 0.00000  0.06934  0.06934  -1.71557
N=2: -0.13867  0.27735  0.13867  -3.43113
N=3: -0.41602  0.62403  0.20801  -5.14670
H2, STO-3G, distance 2.8 bohr
eps: 0.589785 Eh
K: 0.228353 Eh
W: -0.649024 Eh
S: 0.037477 (no unit)
E2: -44.20693 mEh
E3: -24.32358 mEh
E4 doubles part: -13.38334 mEh
unlinked EPV sum: -1.65675 mEh
linked EPV sum: 1.65675 mEh
E4 complete: -11.72659 mEh
E4 from Taylor coefficient: -11.72659 mEh
linked EPV / E4 complete: -14.13 %
E2+E3+E4: -80.25710 mEh
E2+E3+E4 without linked EPV: -81.91385 mEh
full-CI correlation energy: -84.74834 mEh
all orders without EPV term: -98.28587 mEh
Random four-electron model (model energy unit)
unlinked, allowed: -0.001601 unit
unlinked, EPV: -0.081703 unit
linked, allowed: 0.001556 unit
linked, EPV: 0.081703 unit
E2*S: -0.083304 unit
true quadruple sum: -0.000044 unit
done: every assertion held
```
